# Ballistic conductance of a fixed carrier density shared among graphene layers: verification in Python

```python
"""Ballistic conductance of N decoupled graphene layers sharing a fixed density.

Result under test: G(N) = (4 e^2/h) W sqrt(n N / pi), hence G(N)/G(1) = sqrt(N).
n: total net carrier density, W: sheet width, N: number of layers,
kF: Fermi wavevector of one layer, EF = hbar v kF: its Fermi energy,
L: sheet length, v: Fermi velocity. Factor 4 = spin times valley.
SI units are used internally; printed values carry engineering units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, spence

e, h, hbar, kB, eps0 = const.e, const.h, const.hbar, const.k, const.epsilon_0
n_total = 4e17           # m^-2
W, L = 1e-6, 50e-9       # m
v = 1e6                  # m/s, rough
T = 300.0                # K
rho_phonon = 30.0        # ohm per square and layer, rough
spacing = 0.34e-9        # m, rough layer distance
lattice = 0.246e-9       # m, rough lattice constant
hybrid = 0.11 * e        # J, rough interlayer hybridization
narrow = 20e-9           # m
hv, kT = hbar * v, kB * T
layers = np.array([1, 2, 4, 8, 16])


def fermi_k(N):
    return np.sqrt(np.pi * n_total / N)


def conductance(N):
    return 4 * e**2 / h * W * np.sqrt(n_total * N / np.pi)


def counted_modes(N):
    """Fill the lowest states of a square periodic sheet; count k_y channels."""
    index = np.arange(-200, 201)
    kx, ky = np.meshgrid(index, index, indexing="ij")
    energy = hv * 2 * np.pi / W * np.hypot(kx, ky)
    filled = int(round(n_total / N * W**2 / 4))
    order = np.argsort(energy.ravel(), kind="stable")[:filled]
    return len(np.unique(ky.ravel()[order]))


def biased_conductance(energy_of_k, mu, thermal, kmax):
    """Current of right movers between two reservoirs, divided by the bias."""
    k = np.linspace(0, kmax, 200001)
    E = energy_of_k(k)
    speed = np.gradient(E, k) / hbar
    angle = (np.arange(2000) + 0.5) * np.pi / 2000 - np.pi / 2
    forward = np.sum(np.cos(angle)) * np.pi / 2000
    bias = 0.05 * thermal / e
    f_left = expit((mu + e * bias / 2 - E) / thermal)
    f_right = expit((mu - e * bias / 2 - E) / thermal)
    flux = trapezoid(k * speed * (f_left - f_right), k) * forward
    return 4 * e * W * flux / (2 * np.pi)**2 / bias


# Counting of filled states against the formula
counts = np.array([counted_modes(N) for N in layers])
modes = fermi_k(layers) * W / np.pi
assert np.all(np.abs(counts - modes) < 2.5)   # integer steps at both edges
exponent = np.polyfit(np.log(layers), np.log(layers * counts), 1)[0]
assert abs(exponent - 0.5) < 0.01

# Current integral for two different dispersions with the same density
for N in (1, 4, 16):
    kF = fermi_k(N)
    EF = hv * kF
    for band in (lambda k: hv * k, lambda k: EF * (k / kF)**2):
        G_layer = biased_conductance(band, EF, 0.01 * EF, 2 * kF)
        assert abs(N * G_layer / conductance(N) - 1) < 1e-3


# Finite temperature at fixed net density (electrons minus holes)
def density_integral(eta):
    return eta**2 / 2 + np.pi**2 / 6 + 2 * spence(1 + np.exp(-eta))


def reduced_mu(N):
    target = n_total / N * np.pi / 2 * (hv / kT)**2
    return brentq(lambda x: density_integral(x) - target, 0, 100)


def thermal_conductance(N):
    eta = reduced_mu(N)
    log_term = np.logaddexp(eta / 2, -eta / 2)
    return N * 4 * e**2 / h * W / (np.pi * hv) * 2 * kT * log_term


def thermal_slope(N):
    ratio = thermal_conductance(1.01 * N) / thermal_conductance(N / 1.01)
    return np.log(ratio) / np.log(1.01**2)


for eta in (0.3, 2.0, 7.0):
    direct = quad(lambda x: x * (expit(eta - x) - expit(-eta - x)), 0, 60)[0]
    assert abs(direct / density_integral(eta) - 1) < 1e-6
for N in (16, 400):
    mu = reduced_mu(N) * kT
    kmax = (mu + 40 * kT) / hv
    both = sum(biased_conductance(lambda k: hv * k, s * mu, kT, kmax)
               for s in (1, -1))
    assert abs(N * both / thermal_conductance(N) - 1) < 1e-3
assert abs(thermal_slope(1e5) - 1) < 0.02
N_cross = (hv * fermi_k(1) / (2 * np.log(2) * kT))**2


# Abrupt contacts to heavily doped graphene, including evanescent modes
def contact_integral(kF, length):
    qmax = kF + 20 / length
    points = 400000
    q = (np.arange(points) + 0.5) * qmax / points
    phase = np.sqrt(kF**2 - q**2 + 0j) * length
    amplitude = np.cos(phase) - 1j * kF * length * np.sinc(phase / np.pi)
    return np.sum(1 / np.abs(amplitude)**2) * qmax / points


assert abs(contact_integral(1000 / L, L) * L / 1000 - np.pi / 4) < 0.01
assert abs(contact_integral(0.0, L) * L - 1) < 1e-3
contact = {N: contact_integral(fermi_k(N), L) / fermi_k(N) for N in (1, 16)}


# Phonon resistance in series with the ballistic resistance of each layer
def with_phonons(N):
    return N / (N / conductance(N) + rho_phonon * L / W)


# Trigonal warping: lattice Fermi contour with the same enclosed area
theta = np.linspace(0, 2 * np.pi, 720, endpoint=False)


def contour(level):
    low, high = np.zeros_like(theta), np.full_like(theta, 4e9)
    for _ in range(50):
        r = (low + high) / 2
        kx = 4 * np.pi / (3 * lattice) + r * np.cos(theta)
        ky = r * np.sin(theta)
        f = 1 + 2 * np.cos(kx * lattice / 2) * np.exp(
            1j * np.sqrt(3) / 2 * ky * lattice)
        inside = np.abs(f) < level
        low, high = np.where(inside, r, low), np.where(inside, high, r)
    return (low + high) / 2


k1 = fermi_k(1)
level = brentq(lambda s: np.mean(contour(s)**2) / k1**2 - 1, 0.05, 0.5)
radius = contour(level)
extent = np.array([np.ptp(radius * np.cos(theta - a))
                   for a in np.linspace(0, np.pi / 3, 13)])
warping = extent / (2 * k1) - 1
assert np.max(np.abs(warping)) < 0.02


# Unequal sharing: random splits, then screening of one-sided doping
rng = np.random.default_rng(1)
for N in layers[1:]:
    shares = rng.dirichlet(np.ones(N), 200)
    assert np.all(np.sqrt(shares).sum(axis=1) < np.sqrt(N))


def screened_profile(N, eps_r):
    """Layer densities, nearest to the dopant first, at common electrochemical level."""
    stiffness = e**2 * spacing / (eps0 * eps_r)

    def build(last):
        profile = [last]
        while len(profile) < N and sum(profile) < 10 * n_total:
            EF = hv * np.sqrt(np.pi * profile[0]) + stiffness * sum(profile)
            profile.insert(0, (EF / hv)**2 / np.pi)
        return np.array(profile)

    last = brentq(lambda x: min(build(x).sum() / n_total, 10) - 1,
                  0, n_total / N, rtol=1e-14)
    return build(last)


def charge_energy(profile, eps_r):
    band = 2 / 3 * hv * np.sqrt(np.pi) * np.sum(profile**1.5)
    beyond = profile.sum() - np.cumsum(profile)[:-1]
    return band + e**2 * spacing / (2 * eps0 * eps_r) * np.sum(beyond**2)


screened = {}
for eps_r in (1.0, 3.0):
    profile = screened_profile(4, eps_r)
    assert abs(profile.sum() / n_total - 1) < 1e-8
    for _ in range(50):
        shift = rng.normal(size=4)
        shift -= shift.mean()
        shift *= 0.05 * profile.min() / np.max(np.abs(shift))
        assert charge_energy(profile + shift, eps_r) > charge_energy(profile, eps_r)
    gain = np.sqrt(profile / n_total).sum()
    assert gain < 2
    screened[eps_r] = (profile, gain)

# Smallest twist keeping the Fermi level below the hybridized crossing
K_point = 4 * np.pi / (3 * lattice)
twist = 2 * np.arcsin((hv * fermi_k(2) + hybrid) / (hv * K_point))

print(f"Total density: {n_total/1e4:.1e} cm^-2")
print(f"Width: {W*1e9:.0f} nm; length: {L*1e9:.0f} nm")
print(f"Fermi velocity (rough): {v:.1e} m/s")
print(f"Temperature: {T:.0f} K; kT: {kT/e:.4f} eV")
print(f"Conductance per spin-valley mode e^2/h: {e**2/h*1e6:.3f} uS")
for N, count, M in zip(layers, counts, modes):
    kF = fermi_k(N)
    print(f"N={N}: density per layer {n_total/N/1e4:.2e} cm^-2, "
          f"kF {kF*1e-9:.3f} nm^-1, EF {hv*kF/e:.3f} eV")
    print(f"  modes per layer, spin and valley: formula {M:.1f}, counted {count}")
    print(f"  G per layer {conductance(N)/N*1e3:.2f} mS, total "
          f"{conductance(N)*1e3:.2f} mS, G(N)/G(1) {conductance(N)/conductance(1):.3f}")
print(f"Exponent fitted to counted modes: {exponent:.4f}")
for N in (1, 16):
    change = thermal_conductance(N) / conductance(N) - 1
    print(f"Thermal change of G at 300 K, N={N}: {100*change:.2f} %")
print(f"Thermal G(16)/G(1): {thermal_conductance(16)/thermal_conductance(1):.3f}")
print(f"N where EF = 2 ln2 kT: {N_cross:.0f}")
for N in (16, N_cross, 1e5):
    print(f"Local thermal exponent at N={N:.0f}: {thermal_slope(N):.3f}")
for N in (1, 16):
    print(f"Abrupt-contact factor on G, N={N}: {contact[N]:.3f}")
print(f"G(16)/G(1) with abrupt contacts: {4*contact[16]/contact[1]:.3f}")
print(f"Phonon sheet resistance per layer (rough): {rho_phonon:.0f} ohm")
for N in (1, 16):
    print(f"Phonon change of G, N={N}: {100*(with_phonons(N)/conductance(N)-1):.1f} %")
print(f"G(16)/G(1) with phonons: {with_phonons(16)/with_phonons(1):.3f}")
print(f"Warping change of mode number, N=1: {100*warping.min():.2f} "
      f"to {100*warping.max():.2f} %")
print(f"Layer spacing (rough): {spacing*1e9:.2f} nm")
for eps_r, (profile, gain) in screened.items():
    parts = ", ".join(f"{100*x/n_total:.1f}" for x in profile)
    print(f"One-sided doping, N=4, eps_r={eps_r:.0f}: shares {parts} %; "
          f"G(4)/G(1) {gain:.3f}")
print(f"Interlayer hybridization (rough): {hybrid/e:.2f} eV")
print(f"Estimated minimum twist for decoupling, N=2: {np.degrees(twist):.1f} degrees")
for N in (1, 16):
    print(f"Continuous mode number in a {narrow*1e9:.0f} nm line, N={N}: "
          f"{fermi_k(N)*narrow/np.pi:.2f}")
print("OK")
```

Printed output:

```
Total density: 4.0e+13 cm^-2
Width: 1000 nm; length: 50 nm
Fermi velocity (rough): 1.0e+06 m/s
Temperature: 300 K; kT: 0.0259 eV
Conductance per spin-valley mode e^2/h: 38.740 uS
N=1: density per layer 4.00e+13 cm^-2, kF 1.121 nm^-1, EF 0.738 eV
  modes per layer, spin and valley: formula 356.8, counted 357
  G per layer 55.29 mS, total 55.29 mS, G(N)/G(1) 1.000
N=2: density per layer 2.00e+13 cm^-2, kF 0.793 nm^-1, EF 0.522 eV
  modes per layer, spin and valley: formula 252.3, counted 253
  G per layer 39.10 mS, total 78.20 mS, G(N)/G(1) 1.414
N=4: density per layer 1.00e+13 cm^-2, kF 0.560 nm^-1, EF 0.369 eV
  modes per layer, spin and valley: formula 178.4, counted 179
  G per layer 27.65 mS, total 110.59 mS, G(N)/G(1) 2.000
N=8: density per layer 5.00e+12 cm^-2, kF 0.396 nm^-1, EF 0.261 eV
  modes per layer, spin and valley: formula 126.2, counted 127
  G per layer 19.55 mS, total 156.40 mS, G(N)/G(1) 2.828
N=16: density per layer 2.50e+12 cm^-2, kF 0.280 nm^-1, EF 0.184 eV
  modes per layer, spin and valley: formula 89.2, counted 89
  G per layer 13.82 mS, total 221.18 mS, G(N)/G(1) 4.000
Exponent fitted to counted modes: 0.4998
Thermal change of G at 300 K, N=1: -0.20 %
Thermal change of G at 300 K, N=16: -3.25 %
Thermal G(16)/G(1): 3.878
N where EF = 2 ln2 kT: 424
Local thermal exponent at N=16: 0.467
Local thermal exponent at N=424: 0.861
Local thermal exponent at N=100000: 1.000
Abrupt-contact factor on G, N=1: 0.785
Abrupt-contact factor on G, N=16: 0.789
G(16)/G(1) with abrupt contacts: 4.020
Phonon sheet resistance per layer (rough): 30 ohm
Phonon change of G, N=1: -7.7 %
Phonon change of G, N=16: -2.0 %
G(16)/G(1) with phonons: 4.244
Warping change of mode number, N=1: 0.16 to 0.48 %
Layer spacing (rough): 0.34 nm
One-sided doping, N=4, eps_r=1: shares 83.1, 12.0, 3.3, 1.6 %; G(4)/G(1) 1.567
One-sided doping, N=4, eps_r=3: shares 66.5, 19.7, 8.4, 5.3 %; G(4)/G(1) 1.781
Interlayer hybridization (rough): 0.11 eV
Estimated minimum twist for decoupling, N=2: 6.5 degrees
Continuous mode number in a 20 nm line, N=1: 7.14
Continuous mode number in a 20 nm line, N=16: 1.78
OK
```
